# Linear electro-optic index changes of a zincblende crystal in a [001] field: a program that tests the result

```python
"""Linear electro-optic effect of a zincblende crystal, field F along [001].
Result under test: principal indices n -/+ n^3 r41 F/2 for D along
[110] / [1-10], and n along [001], to first order in F.
n: zero-field index; r41: electro-optic constant; eta: inverse relative
permittivity, with eta_ij = delta_ij/n^2 + sum_k r_ijk F_k.
Internal units are SI, except the band-edge estimate (eV and angstrom).
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import airy

# Rough typical inputs for a GaAs-like modulator
n = 3.4
r41 = 1.5e-12            # m/V
F = 1.0e7                # V/m
wavelength = 1550e-9     # m
thickness = 1000e-9      # m
n_clad = 3.2
gap = 1.42               # eV
mu = 0.055               # reduced mass / electron mass
alpha_edge = 1.0e-4      # 1/angstrom, absorption 0.1 eV above the gap
p44, d14 = 0.07, 2.7e-12  # magnitudes: photoelastic; piezoelectric, m/V
eps_static = 12.9
doping = 1.0e21          # 1/m^3
dn_dT = 2.0e-4           # 1/K
F_breakdown = 4.0e7      # V/m
tilt = np.radians(2.0)

# Symmetry: count and construct the invariant tensors r_ijk = r_jik
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            R = np.zeros((3, 3))
            for row in range(3):
                R[row, perm[row]] = signs[row]
            group.append(R)
assert len(group) == 24
I3 = np.eye(3)
swap = np.einsum('il,jm,kn->ijkmln', I3, I3, I3).reshape(27, 27)
symmetrise = (np.eye(27) + swap) / 2
average = sum(np.kron(np.kron(R, R), R) for R in group) / 24
average_inv = (average + sum(np.kron(np.kron(-R, -R), -R)
                             for R in group) / 24) / 2
count_zb = np.trace(average @ symmetrise)
count_si = np.trace(average_inv @ symmetrise)
assert abs(count_zb - 1) < 1e-12 and abs(count_si) < 1e-12
seed = np.zeros((3, 3, 3))
seed[0, 1, 2] = 1
r = (average @ symmetrise @ seed.ravel()).reshape(3, 3, 3)
r *= r41 / r[1, 2, 0]
for i, j, k in itertools.product(range(3), repeat=3):
    expected = r41 if len({i, j, k}) == 3 else 0.0
    assert abs(r[i, j, k] - expected) < 1e-12 * r41
C4 = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1.0]])
turned = np.einsum('il,jm,kn,lmn->ijk', C4, C4, C4, r)
assert np.allclose(turned, -r, rtol=1e-12, atol=1e-24)


def maxwell_modes(direction, field):
    """Indices (slow, fast) and unit D vectors from the wave equation."""
    s = np.array(direction, float)
    s /= np.linalg.norm(s)
    eps = np.linalg.inv(I3 / n**2 + np.einsum('ijk,k->ij', r, field))
    eps = (eps + eps.T) / 2
    values, E = eigh(I3 - np.outer(s, s), eps)
    D = eps @ E[:, 1:]
    return values[1:]**-0.5, D / np.linalg.norm(D, axis=0)


field001 = np.array([0, 0, F])
diag_plus = np.array([1, 1, 0]) / np.sqrt(2)
diag_minus = np.array([1, -1, 0]) / np.sqrt(2)
u = n**2 * r41 * F
dn = n**3 * r41 * F / 2
mean_formula = 3 * n**5 * (r41 * F)**2 / 8

# Light along the field: both diagonal polarisations shift
(slow, fast), D = maxwell_modes([0, 0, 1], field001)
assert abs(abs(D[:, 0] @ diag_minus) - 1) < 1e-9
assert abs(abs(D[:, 1] @ diag_plus) - 1) < 1e-9
assert abs((slow - n) / dn - 1) < 2 * u
assert abs((fast - n) / dn + 1) < 2 * u
mean_shift = (slow + fast) / 2 - n
assert abs(mean_shift / mean_formula - 1) < 1e-3

# Light along [110], [1-10] and [100]
(te, tm), D = maxwell_modes([1, 1, 0], field001)
assert abs(te - n - dn) < 2 * u * dn and abs(tm - n) < 1e-12
assert abs(abs(D[:, 0] @ diag_minus) - 1) < 1e-9
(tm_b, te_b), D_b = maxwell_modes([1, -1, 0], field001)
assert abs(te_b - n + dn) < 2 * u * dn and abs(tm_b - n) < 1e-12
assert abs(abs(D_b[:, 1] @ diag_plus) - 1) < 1e-9
assert np.allclose(maxwell_modes([1, 0, 0], field001)[0], n,
                   rtol=0, atol=1e-12)

# Phase lengths and voltages, tested with the Maxwell indices
L_pi = wavelength / (n**3 * r41 * F)
assert abs(2 * (te - n) * L_pi / wavelength - 1) < 2 * u
voltage = F * thickness
V_half = wavelength / (2 * n**3 * r41)
plate = 1e-3
plate_n, _ = maxwell_modes([0, 0, 1], [0, 0, V_half / plate])
assert abs(2 * (plate_n[0] - plate_n[1]) * plate / wavelength - 1) < 1e-6

# The product r41 F in atomic units
F_unit = sc.physical_constants['atomic unit of electric field'][0]
F_au, r_au = F / F_unit, r41 * F_unit
assert abs(F_au * r_au / (r41 * F) - 1) < 1e-12

# Piezoelectric shear strain acting through the photoelastic tensor
strain = np.zeros((3, 3))
strain[0, 1] = strain[1, 0] = d14 * F / 2
photo = p44 * (np.einsum('ik,jl->ijkl', I3, I3)
               + np.einsum('il,jk->ijkl', I3, I3))
eta_strain = np.einsum('ijkl,kl->ij', photo, strain)[0, 1]
assert abs(eta_strain / (p44 * d14 * F) - 1) < 1e-12
piezo_ratio = eta_strain / (r41 * F)

# Quadratic index change of a parabolic edge in the field
photon = sc.h * sc.c / wavelength / sc.e
hbar_c = sc.hbar * sc.c / sc.e * 1e10
hb2_2mu = sc.hbar**2 / (2 * mu * sc.m_e) / sc.e * 1e20
force = F * 1e-10        # eV/angstrom
theta = (hb2_2mu * force**2)**(1 / 3)
edge_A = alpha_edge * n * hbar_c * (gap + 0.1) / np.sqrt(0.1)
bracket = ((gap - photon)**-2.5 + (gap + photon)**-2.5 - 2 * gap**-2.5)
d_eps = edge_A * theta**3 * bracket / (32 * photon**2)


def airy_edge(energy):
    """Field-broadened replacement of sqrt(energy - gap)."""
    x = (gap - energy) / theta
    ai, aip, _, _ = airy(x)
    return np.pi * np.sqrt(theta) * (aip**2 - x * ai**2)


def kk_kernel(energy):
    return 2 * edge_A / (np.pi * energy * (energy**2 - photon**2))


top = 6.0
grid = np.linspace(gap - 8 * theta, top, 200001)
with_field = simpson(airy_edge(grid) * kk_kernel(grid), x=grid)
no_field = quad(lambda q: 2 * q**2 * kk_kernel(gap + q**2), 0,
                np.sqrt(top - gap), epsabs=1e-13, epsrel=1e-12)[0]
d_eps_kk = with_field - no_field
assert abs(d_eps_kk / d_eps - 1) < 0.01   # next order in the field
dn_edge = d_eps / (2 * n)

# Tunnelling exponents, tested on the Airy tail
exp_photon = 4 / 3 * ((gap - photon) / theta)**1.5
exp_dark = 4 / 3 * (gap / theta)**1.5
for energy, exponent in ((photon, exp_photon), (0.0, exp_dark)):
    x = (gap - energy) / theta
    tail = airy_edge(energy) / (np.pi * np.sqrt(theta))
    assert abs(np.log(tail * 8 * np.pi * x) + exponent) < 0.05


# Symmetric slab guide: fundamental mode
def slab(core, tm_mode=False):
    half = np.pi * thickness / wavelength
    V = half * np.sqrt(core**2 - n_clad**2)
    weight = (core / n_clad)**2 if tm_mode else 1.0
    x = brentq(lambda q: q * np.sin(q)
               - weight * np.sqrt(V**2 - q**2) * np.cos(q),
               1e-9, min(V, np.pi / 2), xtol=1e-14)
    return np.sqrt(core**2 - (x / half)**2), x, np.sqrt(V**2 - x**2)


n_eff, kx, decay = slab(n)
step = 1e-4
guide_factor = (slab(n + step)[0] - slab(n - step)[0]) / (2 * step)
core_power = quad(lambda y: np.cos(kx * y)**2, 0, 1)[0]
clad_power = quad(lambda y: np.cos(kx)**2 * np.exp(-2 * decay * y),
                  0, np.inf)[0]
confinement = core_power / (core_power + clad_power)
assert abs(guide_factor / (confinement * n / n_eff) - 1) < 1e-5
modal_split = n_eff - slab(n, True)[0]
L_guide = L_pi / guide_factor

# Field tilted from [001] toward [1-10], light along [110]
tilted = F * (np.cos(tilt) * I3[2] + np.sin(tilt) * diag_minus)
_, D_tilt = maxwell_modes([1, 1, 0], tilted)
turn = np.arctan2(abs(D_tilt[2, 0]), abs(D_tilt[:, 0] @ diag_minus))
assert abs(turn / (0.5 * np.arctan(2 * np.tan(tilt))) - 1) < 1e-3

field_spread = sc.e * doping * thickness / (sc.epsilon_0 * eps_static)

print("ROUGH INPUTS, GaAs-like")
print(f"index n = {n:.2f}; cladding index = {n_clad:.2f}")
print(f"r41 = {r41*1e12:.2f} pm/V")
print(f"field F = {F*1e-8:.3f} MV/cm")
print(f"wavelength = {wavelength*1e9:.0f} nm")
print(f"layer thickness = {thickness*1e9:.0f} nm")
print(f"gap = {gap:.2f} eV; reduced mass = {mu:.3f} m_e")
print(f"absorption 0.1 eV above gap = {alpha_edge*1e8:.0f} /cm")
print(f"|p44| = {p44:.2f}; |d14| = {d14*1e12:.2f} pm/V")
print(f"static permittivity = {eps_static:.1f}")
print(f"background doping = {doping*1e-6:.1e} /cm3")
print(f"dn/dT = {dn_dT:.1e} /K")
print(f"breakdown field = {F_breakdown*1e-8:.2f} MV/cm")
print("MAIN RESULTS")
print(f"invariant constants: zincblende {count_zb:.0f}, "
      f"with inversion {abs(count_si):.0f}")
print(f"F = {F_au:.4e} a.u.; r41 = {r_au:.4f} a.u.")
print(f"r41 F = {r41*F:.4e}")
print(f"1/n^2 = {1/n**2:.6f}; u = n^2 r41 F = {u:.4e}")
print(f"n^3 r41 F/2 = {dn:.5e}")
print(f"Maxwell shift, D along [1-10] = {slow-n:+.5e}")
print(f"Maxwell shift, D along [110] = {fast-n:+.5e}")
print(f"mean of the two shifts = {mean_shift:.3e}")
print(f"3 n^5 r41^2 F^2/8 = {mean_formula:.3e}")
print(f"voltage across layer = {voltage:.2f} V")
print(f"length for pi phase = {L_pi*1e3:.3f} mm")
print(f"voltage-length product = {voltage*L_pi*100:.3f} V cm")
print(f"longitudinal half-wave voltage = {V_half*1e-3:.2f} kV")
print("NEGLECTED EFFECTS")
print(f"piezo-photoelastic part / r41 part = {piezo_ratio:.3f}")
print(f"photon energy = {photon:.4f} eV")
print(f"edge broadening energy = {theta:.4f} eV")
print(f"edge strength A = {edge_A:.3f} eV^1.5")
print(f"edge permittivity change, formula = {d_eps:.3e}")
print(f"same, Kramers-Kronig integral = {d_eps_kk:.3e}")
print(f"quadratic index change = {dn_edge:.3e}")
print(f"quadratic / linear index change = {dn_edge/dn:.4f}")
print(f"tunnelling exponent with photon = {exp_photon:.1f}")
print(f"tunnelling exponent without photon = {exp_dark:.1f}")
print(f"slab effective index (TE) = {n_eff:.4f}")
print(f"slab core confinement = {confinement:.4f}")
print(f"d(effective index)/d(core index) = {guide_factor:.4f}")
print(f"pi length in the slab guide = {L_guide*1e3:.3f} mm")
print(f"slab TE-TM index difference = {modal_split:.3e}")
print(f"field spread from doping = {field_spread*1e-8:.4f} MV/cm")
print(f"field spread / F = {field_spread/F:.3f}")
print(f"field tilt = {np.degrees(tilt):.1f} deg; "
      f"polarisation turn = {np.degrees(turn):.2f} deg")
print(f"temperature drift equal to signal = {dn/dn_dT:.2f} K")
print(f"F / breakdown field = {F/F_breakdown:.2f}")
print("OK")
```

It prints:

```
ROUGH INPUTS, GaAs-like
index n = 3.40; cladding index = 3.20
r41 = 1.50 pm/V
field F = 0.100 MV/cm
wavelength = 1550 nm
layer thickness = 1000 nm
gap = 1.42 eV; reduced mass = 0.055 m_e
absorption 0.1 eV above gap = 10000 /cm
|p44| = 0.07; |d14| = 2.70 pm/V
static permittivity = 12.9
background doping = 1.0e+15 /cm3
dn/dT = 2.0e-04 /K
breakdown field = 0.40 MV/cm
MAIN RESULTS
invariant constants: zincblende 1, with inversion 0
F = 1.9447e-05 a.u.; r41 = 0.7713 a.u.
r41 F = 1.5000e-05
1/n^2 = 0.086505; u = n^2 r41 F = 1.7340e-04
n^3 r41 F/2 = 2.94780e-04
Maxwell shift, D along [1-10] = +2.94818e-04
Maxwell shift, D along [110] = -2.94742e-04
mean of the two shifts = 3.834e-08
3 n^5 r41^2 F^2/8 = 3.834e-08
voltage across layer = 10.00 V
length for pi phase = 2.629 mm
voltage-length product = 2.629 V cm
longitudinal half-wave voltage = 13.15 kV
NEGLECTED EFFECTS
piezo-photoelastic part / r41 part = 0.126
photon energy = 0.7999 eV
edge broadening energy = 0.0411 eV
edge strength A = 3.225 eV^1.5
edge permittivity change, formula = 2.844e-05
same, Kramers-Kronig integral = 2.846e-05
quadratic index change = 4.182e-06
quadratic / linear index change = 0.0142
tunnelling exponent with photon = 78.2
tunnelling exponent without photon = 271.1
slab effective index (TE) = 3.3575
slab core confinement = 0.9290
d(effective index)/d(core index) = 0.9407
pi length in the slab guide = 2.795 mm
slab TE-TM index difference = 2.654e-03
field spread from doping = 0.0140 MV/cm
field spread / F = 0.140
field tilt = 2.0 deg; polarisation turn = 2.00 deg
temperature drift equal to signal = 1.47 K
F / breakdown field = 0.25
OK
```
